# Why transverse mass sets ballistic injection at fixed Fermi level

Take two conduction subbands at 300 K. Each has its edge 50 meV below the Fermi level, and each holds \(9.34\times10^{12}\) electrons per cm² moving towards the drain. The first sends 1107 µA/µm over the barrier of a ballistic transistor, the second 2436 µA/µm. They differ in one respect: the effective masses 0.92 and 0.19 \(m_0\) along and across the current have been exchanged. A third subband, with mass 0.19 \(m_0\) in both directions, has less than half the density of the first and carries the same 1107 µA/µm.

Neither density nor velocity alone accounts for these numbers. The current is easier to understand as a number of transverse modes multiplied by what each mode carries.

## 1. The setting

Let \(x\) be the current direction and \(y\) the width direction. Here "longitudinal" means along \(x\) and "transverse" means along \(y\); the words do not refer to the long and short axes of a valley. One parabolic subband at the top of the source barrier has

\[
E=E_1+\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y}.
\]

Electrons with \(v_x>0\) come from the source and have its Fermi occupation \(f(E)=1/[1+e^{(E-E_F)/kT}]\). In the ideal model each of them reaches the drain. Define

\[
\eta=\frac{E_F-E_1}{kT},\qquad g=\text{spin degeneracy}\times\text{valley degeneracy}.
\]

In a plane, the states per unit area number \(g\,dk_x\,dk_y/(4\pi^2)\). The magnitude of the one-way current per width is therefore

\[
\frac{I^+}{W}=\frac{gq}{4\pi^2}\int_{-\infty}^{\infty}dk_y\int_{v_x>0}dk_x\;v_x f(E). \tag{1}
\]

The example uses \(kT=25.85\) meV, so \(\eta=50.0/25.85=1.934\), and \(g=4\) (two spins, two valleys).

## 2. The longitudinal contribution: what one mode carries

Fix \(k_y\), and one spin and valley. This is one transverse mode, with transverse energy \(E_y=\hbar^2k_y^2/(2m_y)\). States along \(x\) have density \(dk_x/(2\pi)\) per unit length, so the mode carries

\[
i(k_y)=q\int_0^\infty\frac{dk_x}{2\pi}\,v_xf(E).
\]

The velocity is the slope of the band, \(v_x=(1/\hbar)\,\partial E/\partial k_x\). At fixed \(k_y\) this gives \(v_x\,dk_x=dE/\hbar\), and with \(h=2\pi\hbar\)

\[
i(k_y)=\frac{q}{h}\int_{E_1+E_y}^{\infty}f(E)\,dE. \tag{2}
\]

The longitudinal mass has gone. A heavy \(m_x\) packs more states into each energy interval, in proportion to \(dk_x/dE\), and makes each state slower, in proportion to \(dE/dk_x\). The product of the two factors is one.

To do the integral, set \(\varepsilon=(E-E_1-E_y)/kT\) and \(a=\eta-E_y/kT\). Since

\[
\frac{d}{d\varepsilon}\left[-\ln(1+e^{a-\varepsilon})\right]=\frac{e^{a-\varepsilon}}{1+e^{a-\varepsilon}}=\frac{1}{1+e^{\varepsilon-a}},
\]

and the bracket vanishes at \(\varepsilon\to\infty\), the result is

\[
i(k_y)=\frac{qkT}{h}\ln\left(1+e^{\eta-E_y/kT}\right).
\]

At this temperature \(qkT/h=1.0015\) µA. For \(k_y=0\) the logarithm is 2.069, and the mode carries 2.072 µA.

The cancellation did not use the parabola. It needs an energy that rises steadily with \(k_x\) from the bottom of the mode. If the band ends at a height \(\Delta\) above that bottom, the upper limit in (2) becomes finite and \(\ln(1+e^{a-\Delta/kT})\) is subtracted, which is negligible when the top lies many \(kT\) above \(E_F\). As a test, the \(k_x\) integral was done numerically for a cosine band of period 0.5 nm with mass 0.19 \(m_0\) at its bottom, and for parabolas of mass 0.05, 0.19 and 0.92 \(m_0\). All four gave the same mode current to one part in \(10^8\).

## 3. The transverse contribution: how many modes there are

With periodic conditions across a width \(W\), the allowed \(k_y\) are spaced by \(2\pi/W\). Summing (2) over them and exchanging sum and integral, each energy \(E\) receives one contribution from every mode whose bottom lies below \(E\):

\[
I^+=\frac{gq}{h}\int_{E_1}^{\infty}M(E)f(E)\,dE .
\]

Here \(M(E)\) is the number of \(k_y\) values with \(E_y<E-E_1\). They fill the interval \(|k_y|<\sqrt{2m_y(E-E_1)}/\hbar\). Its full length divided by the spacing is

\[
M(E)=\frac{2\sqrt{2m_y(E-E_1)}/\hbar}{2\pi/W}=\frac{W}{\pi\hbar}\sqrt{2m_y(E-E_1)} .
\]

This is where the square root of the transverse mass enters. A heavy \(m_y\) makes transverse motion cheap in energy, so more modes open below a given energy. For \(m_y=0.19\,m_0\), a width of 1 µm and \(E=E_F\), the formula gives 158.9, and counting the discrete values gives 159.

Now set \(\varepsilon=(E-E_1)/kT\) and use the normalized Fermi–Dirac integral

\[
F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt\varepsilon\,d\varepsilon}{1+e^{\varepsilon-\eta}} .
\]

The square root in \(M\) supplies \((kT)^{1/2}\) and \(dE\) supplies \(kT\):

\[
\frac{I^+}{W}=\frac{gq}{h}\,\frac{\sqrt{2m_y}}{\pi\hbar}\,(kT)^{3/2}\,\frac{\sqrt\pi}{2}F_{1/2}(\eta).
\]

With \(h=2\pi\hbar\) the numerical factor is \(\sqrt{2\pi}/(4\pi^2)=(2\pi)^{-3/2}\), so

\[
\boxed{\frac{I^+}{W}=\frac{gq\sqrt{m_y}\,(kT)^{3/2}}{(2\pi)^{3/2}\hbar^2}\,F_{1/2}(\eta)} \tag{3}
\]

At fixed \(\eta\), \(T\) and \(g\), the current is proportional to \(\sqrt{m_y}\) and does not contain \(m_x\).

The example can be assembled from its parts. At an energy \(kT\) above the edge, the number of modes per µm is \(158.9/\sqrt{1.934}=114.3\). With \(F_{1/2}=2.728\),

\[
\frac{I^+}{W}=4\times1.0015\times114.3\times0.886\times2.728\approx1.11\times10^3\ \text{µA/µm},
\]

where \(0.886=\sqrt\pi/2\). Formula (3) gives 1107 µA/µm, or 1.107 mA/µm.

Two limits show what each factor does. Far below degeneracy, \(F_{1/2}\to e^\eta\), and the current is thermionic emission from a two-dimensional subband. At low temperature with \(E_F>E_1\), \(f\) becomes a step and the energy integral is \(\tfrac23(E_F-E_1)^{3/2}\), so

\[
\frac{I^+}{W}\to\frac{gq\sqrt{2m_y}}{3\pi^2\hbar^2}(E_F-E_1)^{3/2}.
\]

The mass dependence is the same in both.

## 4. The same current as density times velocity

The density of electrons with \(v_x>0\) follows from (1) without the factor \(qv_x\). Scale the wavevectors as \(k_x=\sqrt{2m_xkT}\,a/\hbar\) and \(k_y=\sqrt{2m_ykT}\,b/\hbar\). The energy above the edge is then \(kT(a^2+b^2)\), and the area element contributes \(2\sqrt{m_xm_y}\,kT/\hbar^2\). Over the half-plane \(a>0\), with \(u=a^2+b^2\),

\[
\int_{a>0}\frac{da\,db}{1+e^{u-\eta}}=\frac{\pi}{2}\int_0^\infty\frac{du}{1+e^{u-\eta}}=\frac\pi2\ln(1+e^\eta).
\]

Therefore

\[
n^+=\frac{g\sqrt{m_xm_y}\,kT}{4\pi\hbar^2}\ln(1+e^\eta), \tag{4}
\]

and dividing (3) by \(qn^+\) gives the mean forward velocity

\[
v=\sqrt{\frac{2kT}{\pi m_x}}\;\frac{F_{1/2}(\eta)}{\ln(1+e^\eta)} .
\]

Direct integration over \(k\)-space at the same \(\eta\) gives:

| \(m_x,\ m_y\) (\(m_0\)) | \(n^+\) (10¹² cm⁻²) | \(v\) (10⁷ cm/s) | \(I^+/W\) (µA/µm) |
|---|---|---|---|
| 0.19, 0.19 | 4.245 | 1.627 | 1107 |
| 0.92, 0.19 | 9.342 | 0.740 | 1107 |
| 0.19, 0.92 | 9.342 | 1.627 | 2436 |

From the first row to the second, \(m_x\) rises. The density grows by \(\sqrt{0.92/0.19}=2.20\), the velocity falls by the same factor, and the current stays put. From the first row to the third, \(m_y\) rises. The density grows by 2.20 and the velocity does not change, because transverse inertia does not affect the distribution of \(v_x\) at fixed \(\eta\). The current follows the density.

Equal densities in the last two rows are thus no paradox. Density depends on the product \(m_xm_y\), which the exchange leaves alone, and current depends on \(m_y\).

## 5. Fixed charge instead of fixed Fermi level

In a simple model, a gate of capacitance \(C\) per area fixes neither \(n^+\) nor \(\eta\) but the voltage \(qn^+/C+\eta kT/q\). If \(C\) is small compared with the quantum capacitance \(q^2\,\partial n^+/\partial E_F\), this amounts to fixing the charge; if \(C\) is large, it amounts to fixing \(\eta\). If \(n^+\) is held fixed while a mass changes, \(\eta\) must move, and the mass law changes with it. Write \(L=\ln(1+e^\eta)\). At fixed \(n^+\), \(T\) and \(g\), equation (4) gives

\[
d\ln L=-\tfrac12\left(d\ln m_x+d\ln m_y\right).
\]

Let \(r=d\ln F_{1/2}/d\ln L\). From (3),

\[
d\ln I^+=\tfrac12\,d\ln m_y+r\,d\ln L=-\frac r2\,d\ln m_x+\frac{1-r}{2}\,d\ln m_y .
\]

In the nondegenerate limit \(F_{1/2}\) and \(L\) both tend to \(e^\eta\), so \(r=1\) and \(I^+\propto m_x^{-1/2}\), independent of \(m_y\). In the degenerate limit \(F_{1/2}\propto\eta^{3/2}\) and \(L\to\eta\), so \(r=3/2\) and \(I^+\propto m_x^{-3/4}m_y^{-1/4}\).

Exponents measured by changing each mass by 1% in the direct integration are \((-0.500,\,0.000)\) at \(\eta=-8\) and \((-0.749,\,-0.249)\) at \(\eta=30\). The example lies between, at \((-0.623,\,-0.123)\), which corresponds to \(r\approx1.25\). With \(\eta\) held fixed the same procedure gives \((0.000,\,0.500)\).

So the statement "longitudinal mass does not matter" belongs to fixed \(\eta\). At fixed charge a light longitudinal mass helps, and a heavy transverse mass is neutral or mildly harmful. At fixed gate voltage \(\eta\) moves in the same direction but less far, so a light longitudinal mass still helps, while a heavy transverse mass can help or harm. For the example with the capacitance of 1 nm of SiO₂, the exponents at fixed gate voltage are about \((-0.48,\,+0.02)\); with 2 nm they are about \((-0.54,\,-0.04)\). Exchanging two unequal masses is a special case: it preserves \(m_xm_y\), hence fixes both \(n^+\) and \(\eta\), and the factor 2.20 holds under either condition.

## 6. A valley that is not aligned with the channel

If the energy ellipse is tilted, write \(E-E_1=\tfrac{\hbar^2}{2}(A_{xx}k_x^2+2A_{xy}k_xk_y+A_{yy}k_y^2)\), where \(A\) is the inverse-mass tensor. At fixed \(k_y\) the bottom of the mode lies where \(\partial E/\partial k_x=0\), that is at \(k_x=-A_{xy}k_y/A_{xx}\). Substituting,

\[
E_{\min}-E_1=\frac{\hbar^2k_y^2}{2}\left(A_{yy}-\frac{A_{xy}^2}{A_{xx}}\right)=\frac{\hbar^2k_y^2}{2M_{yy}},
\qquad M_{yy}=\frac{A_{xx}}{A_{xx}A_{yy}-A_{xy}^2}.
\]

The last expression is the \(yy\) element of the inverse of \(A\), which is the mass tensor itself. States with \(v_x>0\) lie on the rising side of this minimum, so (2) applies unchanged, and (3) holds with \(m_y\) replaced by \(M_{yy}\). If the axis of principal mass \(m_1\) makes an angle \(\theta\) with \(x\),

\[
M_{yy}=m_1\sin^2\theta+m_2\cos^2\theta .
\]

Both principal masses now matter, though only through this one combination.

For masses 0.92 and 0.19 \(m_0\) at 45°, \(M_{yy}=0.555\,m_0\), and (3) predicts \(1107\sqrt{0.555/0.19}=1892\) µA/µm. Direct integration gives 1892 µA/µm. Using \(1/A_{yy}=0.315\,m_0\) instead would give 1425 µA/µm, which is 25% too low. That quantity describes transverse acceleration at fixed force, whereas the mode count needs the full extent of the energy contour along \(k_y\).

## 7. Weighing what the ideal model omits

Each effect below is evaluated separately for \(m_x=m_y=0.19\,m_0\), with \(E_F-E_1=50\) meV. Percentages are relative to 1107 µA/µm.

**Backscattering.** Let a thin slab \(dx\) reflect a fraction \(dx/\lambda\) of the electrons entering it. Adding a slab of reflection \(r_s\) to a region of transmission \(t\), and summing the repeated reflections between them, gives

\[
t'=\frac{t(1-r_s)}{1-(1-t)r_s}\quad\Rightarrow\quad\frac1{t'}=\frac1t+\frac{r_s}{1-r_s}.
\]

Many thin slabs over a length \(\ell\) then give \(1/t=1+\ell/\lambda\), or \(t=\lambda/(\lambda+\ell)\). For a long channel \(t\to\lambda/\ell\), so the sheet conductivity is \(\lambda G\), where \(G=q\,d(I^+/W)/dE_F\) is the ballistic conductance per width. Equating this to \(q(2n^+)\mu\), with both directions filled at equilibrium, fixes \(\lambda\). An assumed mobility of 200 cm²/Vs gives \(\lambda=12.1\) nm. Taking \(\ell=3\) nm, the distance over which the barrier falls by \(kT\), gives \(t=12.1/15.1=0.80\). The injected stream is unchanged at fixed \(\eta\), but the current reaching the drain falls by 20%. If the gate instead fixes the total charge at the barrier, the reflected electrons take up part of it. For the same \(t\), the injected density then falls by the factor \(1/(2-t)=0.83\), the injected current by about \(0.83^{1.25}=0.80\), and the drain current by about 36% in all. This estimate uses one \(\lambda\) for all energies and ignores returns from beyond \(\ell\), and these simplifications matter. Following classical trajectories with isotropic elastic scattering at the constant rate set by the same mobility gives \(t\approx0.74\) for a field-free 3 nm slab. In the falling potential of the next paragraph it gives about 0.81, 0.71 and 0.66 when electrons are collected at 3, 10 and 20 nm. The value 0.80 is therefore a rough and rather optimistic figure.

**Tunnelling and reflection.** Near the barrier top, transmission is a smooth step in the longitudinal energy \(E_x\), and here \(m_x\) returns. For a symmetric barrier \(-U_0\tanh^2(x/s)\), with \(E_x\) measured from its top, the transmission is

\[
\mathcal T=\left[1+\frac{\cosh^2\beta}{\sinh^2\alpha_x}\right]^{-1},\quad
\alpha_x=\frac{\pi s}{\hbar}\sqrt{2m_x(E_x+U_0)},\quad
\beta=\frac\pi2\sqrt{\frac{8m_xU_0s^2}{\hbar^2}-1}.
\]

This known closed form is quoted, not derived. Numerical integration of the Schrödinger equation for \(m_x=0.19\,m_0\) at \(-10\), 0 and 10 meV reproduces it within \(10^{-4}\). With \(U_0=0.30\) eV and \(s=9.92\) nm, which makes the potential fall by \(kT\) at 3 nm, the current changes by +3.0%. For \(m_x=0.92\,m_0\) and the same barrier it changes by +0.6%. Both \(\alpha_x\) and \(\beta\) grow with \(\sqrt{m_x}\), which sharpens the step towards the classical cutoff.

**Other subbands.** A subband higher by \(\Delta\) has \(\eta\) reduced by \(\Delta/kT\). In a hard-wall film 3 nm thick, with mass 0.92 \(m_0\) across the film, the second subband lies 136 meV up. Its reduced Fermi level is \(1.93-5.27=-3.34\), so it adds about \(e^{-3.34}/2.73=1.3\%\). The four remaining valleys, with mass 0.19 \(m_0\) across the film, start 174.5 meV up and add 0.95% for a channel along a cube axis. These figures depend strongly on the hard walls. With an oxide barrier of 3.15 eV and an oxide mass of 0.5 \(m_0\), matching \(\psi\) and \(\psi'/m\) at the interface, the second subband lies about 120 meV up and adds about 2%, while the four valleys lie only about 95 meV up and add about 19%.

**Nonparabolicity.** Replace \(E-E_1\) by \((E-E_1)[1+\alpha(E-E_1)]\) on the side equal to the parabolic kinetic energy. The mode count gains a factor \(\sqrt{1+\alpha(E-E_1)}\), while (2) is untouched. With \(\alpha=0.5\) eV⁻¹ the current rises by 1.4%, and it still scales as \(\sqrt{m_y}\) without \(m_x\). This measures energy from the subband edge. If it is measured from the bulk band edge, a confinement energy \(E_c\) turns the factor into \(\sqrt{1+\alpha(E-E_1+2E_c)}\), and for the 3 nm film (\(E_c\approx44\) meV) the rise is 3.6%.

**Finite width.** Hard side walls allow \(k_y=n\pi/W\) with \(n\ge1\). A sum over all integers \(n\) at this spacing would count each mode twice and include \(n=0\), so the true sum is half of it minus half the \(k_y=0\) term. If \(W\) is large enough for the sum over all integers to be replaced by an integral, half of that sum is the ideal current. The loss is then \(4\times2.072/2=4.14\) µA, independent of \(W\). At 100 nm the ideal current is 110.7 µA, and the loss is 3.7%. The same loss is 19% at 20 nm and 38% at 10 nm; at about 5 nm and below the constant value no longer holds.

**Drain and temperature.** The opposite stream from a drain at 0.5 V has \(\eta\) lowered by \(qV/kT\), and is \(10^{-8}\) of the forward one. At 400 K with \(E_F-E_1\) still 50 meV, the current is 1302 µA/µm, an increase of 18%; here \(\eta\) itself has changed.

Among the effects evaluated here at 300 K, backscattering is the largest for a hard-wall film and a width of 100 nm. With a finite oxide barrier the upper valleys are of similar size and opposite sign, and below about 20 nm of width the side walls cost as much or more. Source resistance is not among them and need not be small: at 1107 µA/µm, a resistance of 50 Ω·µm takes 55 mV from the gate drive.

## 8. The numbers beside a silicon channel

The masses are rough values for silicon electrons, and the main case represents the lowest valley pair of a thin (100) film. A current near 1 mA/µm is of the order delivered by high-performance silicon n-channel transistors. A 3 nm film is at the thin end, and its mobility varies strongly with surface roughness, so 200 cm²/Vs is an assumption. Real devices break the assumption of full transmission, which costs about 20% at fixed \(\eta\), and about 36% at fixed charge, in the estimate above. Source and drain resistance, wavefunction penetration into the oxide, bending of the well by the gate field and the self-consistent potential are left out.

For a channel along a cube axis, the unequal-mass pairs correspond to silicon's other valleys, but placing their edges 50 meV below \(E_F\) is hypothetical: in the film above they lie 174.5 meV higher than the lowest pair with hard walls, and roughly 95 meV higher with a finite oxide barrier. Turning a given in-plane ellipse relative to the channel leaves the product of its principal masses unchanged, and with it the density at given \(\eta\). An orientation with large \(M_{yy}\) therefore raises the injected current at fixed \(\eta\) and at fixed charge alike, for the same \(T\) and \(g\). If the principal masses themselves change, section 5 decides, and at fixed charge a light mass along the channel favours the ballistic on-current. In very short channels it also increases tunnelling from source to drain when the transistor is off, which limits how light a mass is useful. A second limit appears when the mass is light in both directions: the quantum capacitance then falls towards or below the gate capacitance, the charge is no longer fixed, and the loss of modes wins. In the model of section 5 with \(g=2\), 1 nm of SiO₂ and 0.3 V, the current peaks for an isotropic mass near 0.04–0.07 \(m_0\) and is lower at 0.02 \(m_0\).

The main computed values are listed in the numerical output below.

## Numbers as computed

```
temperature = 300 K, kT = 25.85 meV
EF minus subband edge = 50.0 meV, eta = 1.9341
masses = 0.19 and 0.92 m0, degeneracy g = 4
F_half(eta) = 2.7281
ln(1+exp(eta)) = 2.0691
current of the ky=0 mode, g=1 = 2.072 uA
modes at EF in 1 um, g=1: counted 159, formula 158.9
direct k-space results at the same eta:
 mx=0.19, my=0.19 m0: n+ = 4.245 x 1e12 cm^-2, v = 1.627 x 1e7 cm/s, I/W = 1107.0 uA/um
 mx=0.92, my=0.19 m0: n+ = 9.342 x 1e12 cm^-2, v = 0.740 x 1e7 cm/s, I/W = 1107.0 uA/um
 mx=0.19, my=0.92 m0: n+ = 9.342 x 1e12 cm^-2, v = 1.627 x 1e7 cm/s, I/W = 2435.9 uA/um
formula I/W, my=0.19: 1107.0 uA/um
formula I/W, my=0.92: 2435.9 uA/um
current ratio of the two unequal-mass pairs = 2.2005
square root of mass ratio = 2.2005
exponents of current in (mx, my), from quadrature:
 fixed eta: (-0.000, 0.500)
 fixed n+, eta=-8: (-0.500, -0.000)
 fixed n+, example: (-0.623, -0.123)
 fixed n+, eta=30: (-0.749, -0.249)
45 degree tilt: Myy = 0.555 m0, I/W = 1891.9 uA/um
 wrong mass 1/(inverse mass)_yy = 0.315 m0 would give 1425.2 uA/um
neglected effects, main case mx=my=0.19 m0:
 mobility = 200 cm2/Vs, critical length = 3.0 nm
 mean free path = 12.07 nm, transmission = 0.801
 barrier height = 0.30 eV, scale = 9.92 nm
 tunnelling+reflection, mx=0.19 m0: +3.03 %
 tunnelling+reflection, mx=0.92 m0: +0.63 %
 film thickness = 3.0 nm
 second subband: gap 136.2 meV, adds 1.29 %
 other four valleys: gap 174.5 meV, add 0.95 %
 nonparabolicity 0.5 per eV: +1.40 %
 hard side walls, width 100 nm: -3.74 %
 drain return at 0.5 V: fraction 1.01e-08
 at 400 K, same EF minus edge: I/W = 1301.7 uA/um (+17.6 %)
```
